# Acoustic phonon energy in electron backscattering and the quasi-elastic approximation: a program that tests the result

```python
"""Backscattering of a thermal 2D electron by an acoustic phonon.
Result under test: phonon energy = 2*hbar*v*k, with k=sqrt(2*m*kB*T)/hbar,
about 5 meV for m=0.48 electron masses, v=6.7 km/s, T=300 K.
Exact reversal changes this by +/-2*m*v^2 (absorption/emission).
For equilibrium phonons and squared coupling proportional to q, the
inelastic mobility divided by the elastic one is 1+m*v^2/(kB*T)+...
Scaled units in the Boltzmann test: energy kB*T, wavevector k;
a=hbar*v*k/(kB*T), hence a^2=2*m*v^2/(kB*T).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import eval_genlaguerre

hbar, kB, charge = const.hbar, const.k, const.e
meV = 1e-3 * charge
mass_ratio, sound, temperature = 0.48, 6700.0, 300.0
mass = mass_ratio * const.m_e
thermal = kB * temperature
k = np.sqrt(2 * mass * thermal) / hbar
electron_speed = hbar * k / mass
phonon = 2 * hbar * sound * k
recoil = 2 * mass * sound**2
x = phonon / thermal
a = hbar * sound * k / thermal

# Thermal averages from the two-dimensional Maxwell distribution.
norm = quad(lambda p: p * np.exp(-p*p), 0, 10)[0]
mean_energy = quad(lambda p: p**3 * np.exp(-p*p), 0, 10)[0] / norm
mean_k = quad(lambda p: p**2 * np.exp(-p*p), 0, 10)[0] / norm
assert abs(mean_energy - 1) < 1e-9
assert abs(mean_k - np.sqrt(np.pi) / 2) < 1e-9
angle_mean = quad(lambda t: np.sin(t / 2), 0, np.pi)[0] / np.pi
assert abs(angle_mean - 2 / np.pi) < 1e-10


def exact_phonon(angle, sign):
    """Solve energy conservation; sign is +1 absorption, -1 emission."""
    def transfer(p):
        return np.sqrt(1 + p*p - 2*p*np.cos(angle))

    def imbalance(p):
        return p*p - 1 - sign * a * transfer(p)
    bracket = (1.0, 2.0) if sign > 0 else (0.5, 1.0)
    final = brentq(imbalance, *bracket, xtol=1e-14)
    return a * transfer(final) * thermal


angles = np.linspace(0.2, np.pi, 60)
for sign in (1, -1):
    energies = np.array([exact_phonon(t, sign) for t in angles])
    elastic = phonon * np.sin(angles / 2)
    assert np.argmax(energies) == len(angles) - 1
    assert np.max(abs(energies - elastic)) < 1.05 * recoil
    assert abs(energies[-1] - (phonon + sign*recoil)) < 1e-8 * phonon
absorbed = exact_phonon(np.pi, 1)
emitted = exact_phonon(np.pi, -1)
assert abs(phonon / meV - 5) < 0.1
assert abs(x - 4 * sound / electron_speed) < 1e-10

# The Bose occupation is summed explicitly over oscillator levels.
levels = np.arange(500)
weights = np.exp(-x * levels)
occupation = np.sum(levels * weights) / np.sum(weights)
sum_ratio = (2*occupation + 1) / (2 / x)
single_ratio = occupation * x
assert abs(sum_ratio - (1 + x*x/12)) < 1e-5


def collision_terms(p, alpha, coupling):
    """Signed transfer and weight for all allowed phonon directions."""
    u = np.cos(alpha)
    signed_q = 2 * p * u - coupling
    q = abs(signed_q)
    bose = 1 / np.expm1(coupling * q)
    weight = q * (bose + (signed_q > 0))
    return u, signed_q, weight


alpha = (np.arange(160) + 0.37) * 2 * np.pi / 160
d_alpha = 2 * np.pi / len(alpha)


def relative_rate(energy, coupling):
    p = np.sqrt(energy)
    u, s, weight = collision_terms(p, alpha, coupling)
    return np.sum(weight * s * u) * d_alpha / p * coupling / (2*np.pi)


for energy in (0.5, 1.0, 3.0):
    predicted = 1 - a*a * (1 - energy/4)
    assert abs(relative_rate(energy, a) - predicted) < 1e-4
rate_ratio = relative_rate(1.0, a)


def mobility_ratio(coupling, size=6):
    """Galerkin solution of the inelastic linear Boltzmann equation."""
    nodes, weights_k = np.polynomial.legendre.leggauss(140)
    p = 4 * (nodes + 1)
    wk = 4 * weights_k
    pp = p[:, None]
    u, s, rate = collision_terms(pp, alpha[None, :], coupling)
    energy = p*p
    final_energy = pp*pp - coupling*s
    dot = pp*pp - pp*s*u
    measure = wk * 2 * p * np.exp(-energy)
    basis = [eval_genlaguerre(n, 1, energy) for n in range(size)]
    matrix = np.empty((size, size))
    for n in range(size):
        later = eval_genlaguerre(n, 1, final_energy)
        change = pp*pp * basis[n][:, None] - dot * later
        loss = np.sum(rate * change, axis=1) * d_alpha
        for j in range(size):
            matrix[j, n] = np.sum(measure * basis[j] * loss)
    asymmetry = np.max(abs(matrix - matrix.T)) / np.max(abs(matrix))
    assert asymmetry < 1e-7
    drive = np.array([np.sum(measure * energy * b) for b in basis])
    response = drive @ np.linalg.solve(matrix, drive)
    return response * 2 * np.pi / coupling


ratio = mobility_ratio(a)
assert abs(ratio - mobility_ratio(a, 4)) < 1e-6
for coupling in (0.05, a, 0.15):
    correction = mobility_ratio(coupling) - 1
    assert abs(correction / (coupling**2 / 2) - 1) < 0.03

# Find where the elastic estimate 2*hbar*v*k reaches kB*T.
# Recoil is a quarter of that energy there, so the exact phonon energy
# is 1.25*kB*T for absorption and 0.75*kB*T for emission.
def energy_gap(temp):
    return 2*sound*np.sqrt(2*mass*kB*temp) - kB*temp


limit_temperature = brentq(energy_gap, 1, 100)
assert abs(kB*limit_temperature / (8*mass*sound**2) - 1) < 1e-9
limit_a = np.sqrt(2*mass*sound**2 / (kB*limit_temperature))
limit_ratio = mobility_ratio(limit_a)

# Rough MoS2 inputs used only to size effects left out above.
lattice = 0.32e-9
band_gap = 1.8 * charge
density = 1e17
hot_temperature = 400.0
transverse_speed = 4200.0
optical = 48 * meV
mobility = 100e-4
zone_edge = 2*np.pi / (np.sqrt(3)*lattice)
phase = np.pi * (2*k) / (2*zone_edge)
dispersion_change = np.sin(phase)/phase - 1
nonparabolic_change = np.sqrt(1 + thermal/band_gap) - 1
states = 4 * mass / (2*np.pi*hbar**2)
eta = np.log(np.expm1(density/(states*thermal)))


def fermi(e):
    return 1 / (np.exp(e - eta) + 1)


filled = quad(fermi, 0, 60)[0]
assert abs(states*thermal*filled/density - 1) < 1e-7
degenerate_energy = quad(lambda e: e*fermi(e), 0, 60)[0] / filled
degenerate_phonon = phonon * np.sqrt(degenerate_energy)
hot_phonon = 2*sound*np.sqrt(2*mass*kB*hot_temperature)
transverse_phonon = 2*hbar*transverse_speed*k
relaxation = mobility*mass/charge
broadening = hbar/relaxation
path_product = k*electron_speed*relaxation
assert broadening > phonon


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


show("Electron mass", mass_ratio, "electron masses")
show("Sound velocity", sound/1000, "km/s")
show("Temperature", temperature, "K")
show("Thermal energy kT", thermal/meV, "meV")
show("Electron wavevector k", k*1e-9, "nm^-1")
show("Electron speed", electron_speed/1000, "km/s")
show("Backscattering q=2k", 2*k*1e-9, "nm^-1")
show("Elastic phonon energy estimate", phonon/meV, "meV")
show("Elastic phonon energy estimate", phonon, "J")
show("Recoil correction 2mv^2", recoil/meV, "meV")
show("Exact absorbed phonon energy", absorbed/meV, "meV")
show("Exact emitted phonon energy", emitted/meV, "meV")
show("Phonon energy / kT", x)
show("Sound speed / electron speed", sound/electron_speed)
show("Thermal mean backscattering energy", phonon*mean_k/meV, "meV")
show("Angular mean at E=kT", phonon*angle_mean/meV, "meV")
show("Bose occupation N", occupation)
show("Equipartition kT/phonon energy", 1/x)
show("N / equipartition value", single_ratio)
show("(2N+1) / equipartition value", sum_ratio, digits=6)
show("Parameter a", a)
show("Momentum rate at E=kT / elastic", rate_ratio, digits=6)
show("Predicted mobility correction mv^2/kT", 100*a*a/2, "%")
show("Boltzmann mobility correction", 100*(ratio-1), "%")
show("Temperature where elastic estimate=kT", limit_temperature, "K")
show("Mobility correction there", 100*(limit_ratio-1), "%")
show("Rough lattice constant", lattice*1e9, "nm")
show("Zone-edge wavevector", zone_edge*1e-9, "nm^-1")
show("Sine-dispersion energy change", 100*dispersion_change, "%")
show("Rough band gap", band_gap/charge, "eV")
show("Nonparabolic energy change", 100*nonparabolic_change, "%")
show("Example electron density", density*1e-4, "cm^-2")
show("Fermi level above band edge", eta*thermal/meV, "meV")
show("Degenerate mean energy / kT", degenerate_energy)
show("Phonon energy at that mean", degenerate_phonon/meV, "meV")
show("Hot operating temperature", hot_temperature, "K")
show("Phonon energy when hot", hot_phonon/meV, "meV")
show("Rough transverse sound velocity", transverse_speed/1000, "km/s")
show("Transverse phonon energy", transverse_phonon/meV, "meV")
show("Rough optical phonon energy", optical/meV, "meV")
show("Optical phonon energy / kT", optical/thermal)
show("Rough total mobility", mobility*1e4, "cm2/Vs")
show("Relaxation time from mobility", relaxation*1e15, "fs")
show("Collision broadening hbar/tau", broadening/meV, "meV")
show("Wavevector times mean free path", path_product)
print("verified")
```

Printed output:

```
Electron mass: 0.48 electron masses
Sound velocity: 6.7 km/s
Temperature: 300 K
Thermal energy kT: 25.85 meV
Electron wavevector k: 0.5707 nm^-1
Electron speed: 137.6 km/s
Backscattering q=2k: 1.141 nm^-1
Elastic phonon energy estimate: 5.034 meV
Elastic phonon energy estimate: 8.065e-22 J
Recoil correction 2mv^2: 0.245 meV
Exact absorbed phonon energy: 5.279 meV
Exact emitted phonon energy: 4.789 meV
Phonon energy / kT: 0.1947
Sound speed / electron speed: 0.04868
Thermal mean backscattering energy: 4.461 meV
Angular mean at E=kT: 3.204 meV
Bose occupation N: 4.652
Equipartition kT/phonon energy: 5.136
N / equipartition value: 0.9058
(2N+1) / equipartition value: 1.00316
Parameter a: 0.09735
Momentum rate at E=kT / elastic: 0.992913
Predicted mobility correction mv^2/kT: 0.4739 %
Boltzmann mobility correction: 0.4758 %
Temperature where elastic estimate=kT: 11.37 K
Mobility correction there: 14.02 %
Rough lattice constant: 0.32 nm
Zone-edge wavevector: 11.34 nm^-1
Sine-dispersion energy change: -0.4164 %
Rough band gap: 1.8 eV
Nonparabolic energy change: 0.7156 %
Example electron density: 1e+13 cm^-2
Fermi level above band edge: 12.53 meV
Degenerate mean energy / kT: 1.267
Phonon energy at that mean: 5.665 meV
Hot operating temperature: 400 K
Phonon energy when hot: 5.812 meV
Rough transverse sound velocity: 4.2 km/s
Transverse phonon energy: 3.155 meV
Rough optical phonon energy: 48 meV
Optical phonon energy / kT: 1.857
Rough total mobility: 100 cm2/Vs
Relaxation time from mobility: 27.29 fs
Collision broadening hbar/tau: 24.12 meV
Wavevector times mean free path: 2.144
verified
```
